Random-dopant threshold variance and the origin of its factor one-third

A long, wide n-channel MOS transistor has gate area A and oxide capacitance per unit area C. The p-type semiconductor below it has permittivity ε. Its acceptors sit at independent random positions with uniform mean density N, so the number in any volume follows Poisson statistics. The task is to find how much the threshold voltage varies between otherwise identical devices.

Depth x runs from the interface into the semiconductor, q is the positive elementary charge, and ψ(x) is the electrostatic potential relative to the neutral bulk. The surface bending is ψs = ψ(0), the thermal voltage is vT = kT/q, and the drain bias is small. Threshold is reached at a fixed electron density at the surface. The neutral bulk is macroscopic and fixes the Fermi level, so this criterion means a fixed ψs, whatever the few acceptors under one gate do. Until part (f) the depletion edge is sharp: every acceptor down to depth w is ionised and no holes are present there, while the material beyond is neutral. The electron charge at threshold is neglected beside the acceptor charge.

**(a) Express the threshold voltage and the surface bending through an arbitrary acceptor profile n(x).**

Solution. The depleted acceptors carry charge density −q n(x), so Poisson's equation is

ε ψ″(x) = q n(x), with ψ(w) = 0 and ψ′(w) = 0.

One integration from x to w gives

ψ′(x) = −(q/ε) ∫ₓʷ n(x′) dx′.

The surface field F = −ψ′(0) therefore satisfies εF = Q, where

Q = q ∫₀ʷ n(x) dx

is the magnitude of the depletion charge per area. Integrating again,

ψs = −∫₀ʷ ψ′(x) dx = (q/ε) ∫₀ʷ dx ∫ₓʷ n(x′) dx′.

Exchange the order of integration. For given x′, the variable x runs from 0 to x′ and contributes a factor x′:

εψs = q ∫₀ʷ x n(x) dx.

The displacement εF continues into the oxide, where it produces the voltage Q/C. With flat-band voltage V_FB,

V_T = V_FB + ψs + Q/C.

The charge is the zeroth moment of the profile and the bending is its first moment. For n = N the mean edge W follows from εψs = qNW²/2:

W = √(2εψs/(qN)).

**(b) One acceptor is added at depth x < W. Spread its charge over the gate area for now. By how much does V_T change?**

Solution. The added sheet has density 1/A. Since ψs is fixed, the first moment must not change. The sheet adds x/A to it, and a shift δw of the edge adds NWδw. Hence

x/A + NWδw = 0, δw = −x/(NWA).

The edge retreats. The total charge changes by the new acceptor and by the acceptors given up at the edge:

δQ = q(1/A + Nδw) = (q/A)(1 − x/W).

With V_FB and ψs fixed,

δV_T = (q/(AC)) (1 − x/W).

An acceptor at the interface adds nothing to the first moment, so the edge stays put and the acceptor counts fully. One at the edge replaces an acceptor that would have been depleted anyway and counts for nothing. The linear weight is thus a consequence of fixed bending.

The same steps work for a non-uniform mean profile n(x). With N replaced by n(W), that density cancels from the product n(W)δw, and the weight remains 1 − x/W.

**(c) A real acceptor is a point charge. Why may its charge be spread over the gate area?**

Solution. Two averages are involved. The first concerns the potential. Allow for mobile holes of density p(ψ), and let δψ be the small change caused by a change δn of the acceptor density. To first order,

ε∇²δψ = q[δn − p′(ψ)δψ],

where p′(ψ) is evaluated in the unperturbed device and depends on depth alone. Average over the gate area. The lateral derivatives become fluxes through the sides, which are neglected for a large gate. The factor p′(ψ) passes through the average, leaving

ε d²⟨δψ⟩/dx² = q[⟨δn⟩ − p′(ψ)⟨δψ⟩].

This is the one-dimensional problem, with one point charge represented by sheet density 1/A.

The second average concerns the current. Let g be the local sheet conductance, φ the potential along the channel, and V the small drain voltage. The total conductance G obeys

GV² = ∫ g |∇φ|² dA.

Vary g at fixed V:

V²δG = ∫ δg |∇φ|² dA + 2∫ g ∇φ·∇δφ dA.

The last term vanishes on integration by parts: current is conserved, δφ is zero at the contacts, and no current leaves through the sides. In the unperturbed channel |∇φ| = V/L, where L is the gate length. Since G = gA/L² there,

δG/G = (1/A) ∫ (δg/g) dA.

At fixed mobility, in weak inversion and with the depth of the channel below the interface neglected, δg/g = δψs/vT. Part (h) corrects for that depth. The first-order current therefore depends on the area mean of ψs, and restoring the current means restoring that mean. The lateral position drops out.

**(d) Find the variance of V_T for uniform Poisson doping.**

Solution. Divide the depletion layer into slices of thickness dx. The number in a slice has mean NA dx and, by Poisson statistics, the same variance. Different slices are independent, so their variances add. Each number fluctuation is multiplied by the shift from (b):

σ² = ∫₀ᵂ NA dx [q/(AC)]² (1 − x/W)².

With t = 1 − x/W and dx = −W dt,

∫₀ᵂ (1 − x/W)² dx = W ∫₀¹ t² dt = W/3.

Therefore

σ² = q²NW/(3AC²), σ = (q/C) √(NW/(3A)).

The factor one-third is the mean square of a weight that falls linearly from one to zero. At fixed ψs, NW is proportional to √N, so σ grows as N¹ᐟ⁴. It falls as A⁻¹ᐟ² with gate area.

A second case shows how much the shallow acceptors matter. Leave the first d of depth undoped and keep N and ψs unchanged. Write W₀ for the uniform-doping width. The bending condition becomes

N(W² − d²)/2 = NW₀²/2, so W = √(W₀² + d²).

The weight is still 1 − x/W, and the variance integral is

N ∫_d^W (1 − x/W)² dx = N(W − d)³/(3W²).

For d = 5W₀/12 one has W = 13W₀/12 and W − d = 2W₀/3. Relative to NW₀/3 the variance is (2/3)³/(13/12)² = 0.25, so σ is halved. The mean threshold changes too, and would have to be reset by other means.

**(e) What factor follows if the depletion edge is frozen? What follows if the counted acceptors are smeared uniformly? Relate both to one-third.**

Solution. With a frozen edge every acceptor has weight one. The variance is that of the number under the gate, and the factor is 1. This violates the condition of fixed ψs.

For the second estimate, count the number M within the mean width W, with mean m = NWA, and treat the device as uniformly doped with density M/(WA). At fixed bending Q is proportional to the square root of the density, so

δQ/Q = (M − m)/(2m).

Since Q = qm/A, this gives δQ = q(M − m)/(2A). The variance of M is m, so the factor is 1/4.

Smearing discards the random depths. Given that an acceptor lies in the layer, its depth is uniformly distributed. Its weight t is then uniform between 0 and 1, with mean 1/2 and variance 1/3 − 1/4 = 1/12. For a fixed number M the sum of weights has mean M/2 and variance M/12. Letting M fluctuate as well, the total variance is

m/4 + m/12 = m/3.

A quarter of the total comes from random depth and three quarters from random number.

This was tested without linearising the edge motion: 20,000 random devices, 400 acceptors on average, each filled from the surface until the required first moment was reached. The variance divided by the mean count was 0.334 for the moving edge, 1.003 for the frozen edge and 0.251 for smearing. The difference between moving-edge and smeared charge gave 0.082, against 1/12 = 0.083. The sampling error of each variance is about 1%.

**(f) What replaces the linear weight when holes blur the depletion edge?**

Solution. The unperturbed potential obeys εψ″ = q[N − p(ψ)]. Differentiating with respect to x,

εψ‴ + q p′(ψ)ψ′ = 0.

So the field E = −ψ′ solves the linearised equation without a source. Define h(x) = E(x)/E(0), which is one at the surface and zero deep in the bulk. Let u be the response to a sheet at x₀ with ψs held fixed:

εu″ + q p′(ψ)u = (q/A) δ(x − x₀), u(0) = u(∞) = 0.

Multiply this by h, subtract u times the equation for h, and integrate. The terms with p′ cancel and

ε[hu′ − uh′]₀^∞ = (q/A)h(x₀).

The upper limit vanishes. At the lower limit u = 0 and h = 1, leaving −εu′(0) on the left. That is the change of surface charge, so

δQ = (q/A) E(x₀)/E(0).

For uniform doping the weight is the normalised unperturbed field. The derivation used dN/dx = 0. For the profile with an undoped layer in (d), E is constant in that layer while the weight still falls close to 1 − x/W. For a sharp edge E is proportional to W − x, and (b) is recovered.

With classical holes, p = N exp(−ψ/vT). Multiplying the equation for ψ by ψ′ and integrating from the bulk gives

E² = (2qN/ε)[ψ − vT + vT exp(−ψ/vT)].

For ψs much larger than vT and with electrons neglected, the surface field is lower than its sharp-edge value by the factor √(1 − vT/ψs). Electrons of surface density N add vT exp[(ψ − ψs)/vT] inside the bracket. At the surface itself this cancels the −vT.

**(g) Evaluate σ for an InP channel under aluminium oxide at 300 K.**

Solution. The parameters are rough typical ones: N = 10¹⁷ cm⁻³, oxide thickness 8 nm, relative permittivities 12.5 and 9.0, and a gate of 1 µm × 1 µm. Take threshold where the classical surface electron density equals N. The surface density is (nᵢ²/N)exp(ψs/vT), so with intrinsic density nᵢ = 1.43×10⁷ cm⁻³, computed from an assumed gap of 1.34 eV and effective masses of 0.08 (electrons) and 0.60 (holes) free-electron masses,

ψs = 2vT ln(N/nᵢ) = 2 × 25.85 mV × 22.67 = 1.172 V.

The formula in (a) gives W = 127 nm. The mean number of acceptors in the layer is

NWA = 10⁻⁴ nm⁻³ × 127.25 nm × 10⁶ nm² = 12,725.

With C = 0.996 µF/cm², one acceptor at the interface shifts the threshold by q/(AC) = 16.08 µV. Hence

σ = 16.08 µV × √(12,725/3) = 1.05 mV (0.00105 V).

The frozen edge would give 1.81 mV and uniform smearing 0.91 mV.

Hole screening changes little here. The computed weight is 0.494 at W/2 and 0.053 at W, instead of 0.5 and 0. The first value follows from the reduced surface field: √(1 − vT/ψs) = 0.989, and 1 − 0.5/0.989 = 0.494. The variance factor becomes 0.331 instead of 0.333. These values neglect the electrons, whose charge is also about 1% of the depletion charge. With them included at fixed ψs, the weight at W/2 is 0.489 and the factor is 0.323, so the third digit is not set by the holes alone.

**(h) The light electrons of InP do not sit at the interface. Correct the weight for a channel at mean depth z.**

Solution. Model the surface as a triangular well with a hard wall. A subband energy E₀ is measured from the conduction edge at the surface. Fixed occupation now requires fixed ψs − E₀/q. The Hamiltonian contains qFx, so dE₀/dF = q⟨x⟩ = qz, and the criterion becomes

δψs = zδF = zδQ/ε.

For an acceptor at x > z, insert the moments from (a):

x/A + NWδw = z(1/A + Nδw).

Solving, Nδw = (z − x)/[A(W − z)], and therefore

δQ = q(1/A + Nδw) = (q/A)(W − x)/(W − z).

The gate must supply both the oxide voltage and δψs:

δV_T = (q/A)(1/C + z/ε)(W − x)/(W − z), x > z.

For x < z, treat the channel as a plane at z whose potential is fixed. The field below it is unchanged, and all the added field lines run from the acceptor to the gate, so

δV_T = (q/A)(1/C + x/ε), x < z.

The two expressions agree at x = z. With b = ε/C, summing squares over depth replaces W/3 in the variance by

∫₀ᶻ (1 + x/b)² dx + (1 + z/b)²(W − z)/3.

Here b = 8.0 nm × 12.5/9.0 = 11.1 nm. Keeping the inversion charge per area equal to its classical value raises ψs to 1.240 V and gives z = 4.65 nm, averaged over subbands. The width grows to 127.25 nm × √(1.240/1.172) = 131 nm. The first term is (b/3)[(1 + z/b)³ − 1] = 6.9 nm and the second is 2.01 × 42.1 nm = 84.7 nm. Their sum, 91.5 nm, replaces 42.4 nm, so

σ = 1.05 mV × √(91.5/42.4) = 1.54 mV.

The one-third law thus needs z to be small beside both W and ε/C. The second condition fails here, and σ rises by 47% in this model. Part of the rise is not quantum: at fixed sheet density a classical channel has depth z = vT/F = 1.4 nm, and the same formula then gives 1.19 mV, a rise of 14%. The hard wall also overstates the depth. A finite barrier of 2.2 to 3 eV with an oxide mass of 0.3 to 0.45 lowers z to about 3.7 to 4.0 nm and σ to about 1.43 to 1.47 mV. Band nonparabolicity, also left out, shortens the depth of the lowest subband by 3 to 4% and the thermally averaged depth by 4 to 5%, for a nonparabolicity parameter of 0.63 to 0.83 eV⁻¹. Thinning the oxide reduces σ, but the terms in z/ε remain.

**(i) Which other assumptions matter for a real device?**

Solution. Charged traps at the oxide interface add a spread of their own. Assume 10¹² cm⁻² of them, an illustrative value, with fixed charge and independent random positions. To first order a charge at x = 0 has weight one in both channel models (its potential is not small beside vT nearby, which lowers its effect on the current by about 2% for a plane channel 1.4 nm deep and 0.3% for one at 4.65 nm; with the classical spread of electrons in depth a negative charge loses about 3%), so the 10,000 traps under this gate give 16.08 µV × √10,000 = 1.61 mV. Added in quadrature to 1.54 mV, this makes 2.2 mV, about twice the result of (g). The numerical output combines the traps with the classical 1.05 mV instead and prints 1.92 mV. The one-third formula describes the dopant contribution and not the full spread of such a transistor.

The first-order current argument is less secure than the small σ suggests. From the dopants alone, the local surface potential has an estimated rms fluctuation of 11 mV, or 0.44 vT, although its area mean fluctuates by only 0.96 mV. At the channel depth of 4.65 nm the dopants give about 15 mV and the traps above about 25 mV, together about 1.1 vT. In a 12 × 12 resistor network with independent cells of spread 0.44 vT, the logarithm of the total conductance had a standard deviation a few per cent larger than that of the area mean of the local logarithms (4% in 600 trials, with a sampling error of about one percentage point; 2.5% in 4000 trials), with correlation 0.97 to 0.98. For independent Gaussian cells the ratio of the two spreads equals the inverse of the correlation on average. At a spread of 1.1 vT the same network gives an excess of about 12% and a correlation of 0.89. Independent cells ignore the true spatial correlations. A rough estimate with Gaussian fields of the correct lateral spectrum gives an excess of 3 to 4% for dopants and traps together. All these estimates take the conductance to follow the local potential classically, although the thermal wavelength of the electrons, 15 nm, exceeds the 10 nm spacing of the traps. The area mean is therefore a good guide to the spread here but not an exact one.

The gate edges set another limit. Strips of width W beside source and drain cover 25% of this gate, and there the contacts take up part of the acceptors' field lines. The resulting change of σ is not computed. For a gate 100 nm long, W exceeds the length and the one-dimensional result cannot be used.

The remaining conditions are milder. At 400 K, with the band gap held fixed, σ from the formula in (d) is 1.03 mV: in ψs = 2vT ln(N/nᵢ) the rise of nᵢ outweighs that of vT, so ψs and W fall. In the neutral bulk about 88% of the acceptors are ionised for an assumed ionisation energy of 0.04 eV. This moves the bulk Fermi level by about vT ln(1/0.88) = 3 mV, small beside ψs. The surface electron density is 0.18 of the effective band density, so classical statistics are a fair approximation. The bending stays below the gap of 1.34 eV by 0.17 eV, or 0.10 eV with quantum confinement. At low drain bias the bulk valence band therefore does not overlap the surface conduction band, and band-to-band tunnelling has no energy window. A large drain bias can open one at the drain.

Calculated quantities

```
INPUTS (rough typical values, InP channel)
temperature = 300 K
relative permittivity InP, oxide = 12.5, 9.0
band gap = 1.34 eV
electron, hole mass = 0.08, 0.60 m_e
acceptor density = 1.00e+17 cm^-3
oxide thickness = 8.0 nm
gate length, width = 1000, 1000 nm
MAIN RESULT
thermal voltage = 25.85 mV
intrinsic density = 1.43e+07 cm^-3
surface bending at threshold = 1.1721 V
depletion width W = 127.25 nm
oxide capacitance = 0.9961 uF/cm2
depletion charge / C = 0.2047 V
mean acceptor number under gate = 12725
shift by one acceptor at interface = 16.08 uV
sigma V_T, factor 1/3 = 1.048 mV
sigma V_T, factor 1 (frozen edge) = 1.814 mV
sigma V_T, factor 1/4 (smeared) = 0.907 mV
MONTE CARLO, variance / mean count
trials, mean count = 20000, 400
moving edge = 0.3338
frozen edge = 1.0032
smeared count = 0.2511
random depth part = 0.0817
NEGLECTED EFFECTS
hole-screened weight at W/2, W = 0.4943, 0.0529
hole-screened variance factor = 0.3306
inversion / depletion charge = 0.0110
lowest subband energy = 0.1298 eV
quantum surface bending = 1.2398 V
mean channel depth = 4.65 nm
sigma V_T with quantum channel = 1.539 mV
assumed charged traps = 1.0e+12 cm^-2
sigma V_T from traps alone = 1.608 mV
dopants and traps together = 1.920 mV
local surface potential rms = 11.28 mV
area-mean surface potential rms = 0.963 mV
network cells per side = 12
network spread / area-mean spread = 1.038
network correlation with area mean = 0.973
end strips of width W, share of gate = 0.255
assumed acceptor ionisation energy = 0.040 eV
ionised fraction in neutral bulk = 0.876
surface electrons / band density = 0.176
sigma V_T at 400 K, same gap = 1.028 mV
surface field in InP = 0.184 MV/cm
oxide field = 0.256 MV/cm
gap minus bending, classical = 0.168 eV
gap minus bending, quantum = 0.100 eV
```
